# Why degeneracy reduces optical-phonon energy loss per carrier at constant density of states

**Q:** I want to compare two two-dimensional electron gases at the same electron temperature, one dilute and one dense. The dense one has far more electrons high enough in the band to emit an optical phonon. Should it not lose more energy per electron?

**A:** Having enough energy is one requirement; finding an empty state one phonon energy lower is the other. To weigh them we need a rate equation, so let me fix the model.

Take one parabolic band with its bottom at $E=0$, one dispersionless phonon branch of energy $\hbar\omega$, and a coupling $M$ independent of momentum transfer. An electron going from $\mathbf k$ to $\mathbf k'$ emits the phonon with in-plane momentum $\hbar(\mathbf k-\mathbf k')$, so momentum conservation excludes no final state. In area $A$, the number of final states of the same spin in $dE'$ is

$$\frac{A}{(2\pi)^2}\,2\pi k'\,dk'=\frac{Am}{2\pi\hbar^2}\,dE',\qquad E'=\frac{\hbar^2k'^2}{2m}.$$

This does not depend on $E'$. With both spins, the density of states per area is $g=m/(\pi\hbar^2)$. The golden rule then gives one spontaneous emission rate for every electron above $\hbar\omega$ when the final states are empty:

$$\frac1\tau=\frac{2\pi}{\hbar}|M|^2\,\frac{Ag}{2}.$$

Since $|M|^2\propto1/A$, the area drops out. I hold $\tau$ fixed when the density changes, which leaves out screening.

**Q:** And the occupations?

**A:** I assume that electron-electron collisions keep the electrons in a Fermi function $f(E)=1/(e^{(E-\mu)/kT}+1)$, and that the phonons have a given occupation $N$. Write $f$ for $f(E)$ and $f'$ for $f(E+\hbar\omega)$. Emission takes an electron from $E+\hbar\omega$ to $E$, with a factor $N+1$; absorption takes it back, with a factor $N$. Each needs an occupied initial state and an empty final state. Each net downward transition removes $\hbar\omega$, so the power lost per area is

$$P=\frac{g\hbar\omega}{\tau}\int_0^\infty\!\left[(N+1)f'(1-f)-Nf(1-f')\right]dE .$$

The same prefactor serves both directions because the density of states is the same at both energies.

**Q:** Can that integral be done without approximating the Fermi functions?

**A:** Yes. For a Fermi function, $f/(1-f)=e^{-(E-\mu)/kT}$. With $x=\hbar\omega/kT$,

$$\frac{f'}{1-f'}=e^{-x}\frac{f}{1-f}\quad\Rightarrow\quad f(1-f')=e^{x}f'(1-f).$$

Also $f(1-f')-f'(1-f)=f-f'$, because the products $ff'$ cancel. Inserting the first relation into the second gives

$$f'(1-f)=n(T)\,(f-f'),\qquad n(T)=\frac1{e^x-1},$$

and, after multiplication by $e^x$, $f(1-f')=[n(T)+1](f-f')$. The bracket in $P$ becomes

$$\left[(N+1)n(T)-N(n(T)+1)\right](f-f')=[n(T)-N](f-f').$$

It vanishes when electrons and phonons have the same temperature, as it must. In the remaining integral, shift the variable in the second term:

$$\int_0^\infty(f-f')\,dE=\int_0^\infty f\,dE-\int_{\hbar\omega}^\infty f\,dE=\int_0^{\hbar\omega}f\,dE .$$

Dividing $P$ by the density $n_s=g\int_0^\infty f\,dE$ gives the loss per carrier,

$$p=\frac{\hbar\omega}{\tau}\,[n(T)-N]\,\Phi,\qquad \Phi=\frac{\int_0^{\hbar\omega}f\,dE}{\int_0^\infty f\,dE}.$$

At fixed $T$ and $N$, all dependence on density is in $\Phi$, the fraction of carriers with energy below $\hbar\omega$. Filling the band pushes carriers above $\hbar\omega$, so $\Phi$ falls. The dense gas loses less energy per carrier.

**Q:** That looks upside down. The carriers below $\hbar\omega$ are the ones that cannot emit. Why does the loss grow with their number?

**A:** They do not emit. They appear because the Fermi identity has already combined the supply of initial electrons with the supply of empty final states. To separate the two, set $N=0$ and count emissions per carrier in units of $1/\tau$:

$$\frac{\int_0^\infty f'(1-f)\,dE}{\int_0^\infty f\,dE}=S\,Q_e=n(T)\,\Phi .$$

Here $S=1-\Phi$ is the fraction of carriers above $\hbar\omega$, and $Q_e$ is the probability, averaged over those carriers, that the state $\hbar\omega$ below is empty. Your first remark concerned $S$, which does rise. But $SQ_e$ is proportional to $1-S$, so it falls as $S$ rises, and $Q_e$ must fall faster than $S$ grows.

For numbers, take round model parameters: $\hbar\omega=40$ meV, $\tau=1$ ps, a mass of 0.1 electron masses, and phonons at 50 K, for which $N=9.3\times10^{-5}$. At $T=300$ K, between $10^{10}$ and $10^{13}$ cm$^{-2}$, $S$ rises from 0.214 to 0.833 while $Q_e$ drops from 0.995 to 0.0542. The product goes from $0.214\times0.995=0.213$ to $0.833\times0.0542=0.045$.

The losses follow from the formula with $n(T)-N=0.2703$:

$$p(10^{10})=40\times0.2703\times0.7864=8.50\ \text{meV/ps},$$
$$p(10^{13})=40\times0.2703\times0.1671=1.81\ \text{meV/ps}.$$

The full gain-and-loss equation, summed on an energy grid for four densities at each of two temperatures, agrees with the formula to a relative $2.3\times10^{-7}$.

**Q:** Can you show that blocking is the cause, and not some other change in the distribution?

**A:** Keep the same Fermi distributions and delete the empty-state factors. The loss per carrier at 300 K then rises, from 8.54 to 33.3 meV/ps, instead of falling. So the change in the distribution alone would speed up the loss, and blocking reverses the trend.

The deleted terms can be identified. Expanding the bracket,

$$(N+1)f'(1-f)-Nf(1-f')=(N+1)f'-Nf-ff' .$$

The blocking terms proportional to $N$, from stimulated emission and from absorption, cancel. What remains is $-ff'$, the blocking of spontaneous emission, and its size does not depend on $N$.

The unblocked calculation is a diagnostic and does not describe a possible gas. With the phonons at the electron temperature it gives a net rate per carrier of $[n(T)+1]S-n(T)$ in units of $1/\tau$. This vanishes for $S=e^{-x}$, the Boltzmann value, but not for the larger $S$ of a degenerate gas. Blocking is needed for detailed balance.

**Q:** Does the loss fall steadily with density, or could it rise first?

**A:** It falls steadily at fixed $T$ and $N$, provided $n(T)>N$. Let $\eta=\mu/kT$. Since $\partial f/\partial\eta=f(1-f)$, differentiating the logarithm of each integral in $\Phi$ gives a mean vacancy:

$$\frac{d\ln\Phi}{d\eta}=\langle1-f\rangle_{E<\hbar\omega}-\langle1-f\rangle_{\rm all}.$$

The averages run over the carriers in the stated energy range. The vacancy $1-f$ increases with energy, so its average over the low-energy carriers is below its average over all of them. The right side is negative. As $n_s$ increases with $\eta$ at fixed $T$, the loss per carrier decreases with density.

At $3\times10^{12}$ cm$^{-2}$ and 300 K the two averages are 0.1308 and 0.3376. Their difference, $-0.2068$, equals the logarithmic slope found by changing the chemical potential in the kinetic equation.

**Q:** How dense must the gas be before I notice?

**A:** First do the integrals. Because $-kT\ln(1+e^{(\mu-E)/kT})$ has derivative $f$,

$$\int_a^\infty f\,dE=kT\ln\!\left(1+e^{(\mu-a)/kT}\right),\qquad \Phi=1-\frac{\ln(1+e^{\eta-x})}{\ln(1+e^\eta)} .$$

In the dilute limit $e^\eta\to0$ both logarithms reduce to their arguments, so $\Phi\to1-e^{-x}$. I measure the reduction by

$$R=\frac{\Phi}{1-e^{-x}} .$$

Let $E_F=n_s/g=kT\ln(1+e^\eta)$, the Fermi energy the gas would have at zero temperature. For weak degeneracy put $z=e^\eta$ and $b=e^{-x}$ and expand to first order in $z$:

$$\frac{\ln(1+zb)}{\ln(1+z)}\approx b\,\frac{1-zb/2}{1-z/2}\approx b\left[1+\frac{z(1-b)}2\right].$$

Hence $\Phi\approx(1-b)(1-zb/2)$. To this order $z=E_F/kT$, so

$$R\approx1-\frac{E_F}{2kT}\,e^{-x}.$$

For $E_F/kT=0.02$ at 300 K, this predicts a reduction $1-R$ of 0.00213; the kinetic equation gives 0.00214.

For strong degeneracy, $\mu-\hbar\omega\gg kT$, the states from 0 to $\hbar\omega$ are nearly full. The numerator of $\Phi$ is then $\hbar\omega$, and

$$\Phi\to\frac{\hbar\omega}{E_F},\qquad R\to\frac{\hbar\omega}{E_F(1-e^{-x})}.$$

At $10^{13}$ cm$^{-2}$ we have $E_F=239.4$ meV, and at 300 K $e^{-x}=0.213$. This gives $R=40/(239.4\times0.787)=0.212$, in agreement with the kinetic result.

**Q:** So the criterion is $E_F$ larger than $kT$?

**A:** Not when $kT\ll\hbar\omega$. The factor $e^{-x}$ in the weak-degeneracy formula delays the onset. As long as $E_F$ stays several $kT$ below $\hbar\omega$, nearly all carriers still lie below $\hbar\omega$, and $\Phi$ remains close to one.

Take $10^{12}$ cm$^{-2}$ at 100 K. Here $E_F=23.9$ meV is 2.8 times $kT$, so the gas is degenerate, yet $R=0.96$. Compared with $10^{10}$ cm$^{-2}$, $S$ has grown fivefold, from 0.0098 to 0.049, while $Q_e$ has fallen from 0.986 to 0.189. The two changes nearly compensate. At $3\times10^{12}$ cm$^{-2}$, where $E_F=71.8$ meV exceeds the phonon energy, $R$ is down to 0.56. In a cold gas the density scale for the reduction is set by $E_F\approx\hbar\omega$.

**Q:** What do the emitting electrons look like when the gas is strongly degenerate?

**A:** They belong to transitions that straddle the chemical potential. Consider an initial state at $\mu+\epsilon$ and a final state at $\mu-(\hbar\omega-\epsilon)$, both several $kT$ from $\mu$. The initial state is occupied with probability about $e^{-\epsilon/kT}$, and the final state is empty with probability about $e^{-(\hbar\omega-\epsilon)/kT}$. The product is $e^{-x}$, whatever the value of $\epsilon$. When $kT\ll\hbar\omega$, such pairs fill an energy range of width about $\hbar\omega$. At higher temperature the range is wider, but in either case raising $\mu$ moves it without widening it.

The integral over all pairs expresses the same thing without the low-temperature approximation:

$$\int_0^\infty f'(1-f)\,dE=n(T)\int_0^{\hbar\omega}f\,dE\le n(T)\,\hbar\omega .$$

At 300 K the ceiling is 10.815 meV, and at $10^{13}$ cm$^{-2}$ the integral has reached 10.812 meV. The emission rate per area has saturated, while the number of carriers sharing it keeps growing. That is the origin of the $1/E_F$ law.

**Q:** In a pump-probe experiment I extract a temperature against time. Will the dense gas show a slower decay?

**A:** Not necessarily. Energy loss and temperature decay are linked by the heat capacity per carrier at fixed density, $c$, through $-dT/dt=p/c$, and degeneracy lowers $c$ as well.

Define $F_0=\ln(1+e^\eta)$ and $F_1=\int_0^\infty y\,dy/(e^{y-\eta}+1)$. Then $n_s=gkTF_0$, and the energy per area is $g(kT)^2F_1$. The derivatives are $dF_0/d\eta=f(0)$ and, by partial integration, $dF_1/d\eta=F_0$. Constant density requires $F_0+Tf(0)\,d\eta/dT=0$, so $d\eta/dT=-F_0/[Tf(0)]$. Therefore

$$n_sc=gk^2\left[2TF_1+T^2F_0\frac{d\eta}{dT}\right]=gk^2T\left[2F_1-\frac{F_0^2}{f(0)}\right],$$

$$\frac ck=\frac{2F_1}{F_0}-\frac{F_0}{f(0)} .$$

In the dilute limit $F_0$, $F_1$ and $f(0)$ all approach $e^\eta$, and $c=k$. In the degenerate limit $F_0\to\eta$ and $f(0)\to1$. Integrating $dF_1/d\eta=\eta+\ln(1+e^{-\eta})$ from zero gives $F_1\to\eta^2/2+\pi^2/6$: half of the constant is $F_1(0)=\pi^2/12$, and the other half is $\int_0^\infty\ln(1+e^{-s})\,ds=\pi^2/12$. Thus

$$\frac ck\to\eta+\frac{\pi^2}{3\eta}-\eta=\frac{\pi^2kT}{3E_F}.$$

The temperature rate of the degenerate gas, relative to the dilute gas at the same $T$ and $N$, is

$$\frac{R}{c/k}\to\frac{\hbar\omega}{E_F(1-e^{-x})}\,\frac{3E_F}{\pi^2kT}=\frac{3x}{\pi^2(1-e^{-x})}.$$

The Fermi energy cancels. The ratio equals one at $x=3.149$, which for a 40 meV phonon means 147 K. Above that temperature the strongly degenerate gas ($\mu-\hbar\omega\gg kT$) has the slower temperature decay; below it, the faster one. For $E_F$ comparable to $\hbar\omega$ the crossover lies somewhat higher, near 160 K at $2\times10^{12}$ cm$^{-2}$. Both the cancellation of $E_F$ and the value 147 K rest on a coupling independent of momentum transfer.

**Q:** What are the rates on either side?

**A:** At 300 K, going from $10^{10}$ to $10^{13}$ cm$^{-2}$ lowers the rate from 98.7 to 59.2 K/ps. At 100 K the same change raises it from 4.43 to 6.31 K/ps, although the energy loss per carrier falls from 0.382 to 0.064 meV/ps. The loss drops by a factor of 5.9, but the heat capacity drops by a factor of 8.4. These are instantaneous rates at the stated temperature, and they change as the gas cools.

To test the energy-loss statement, compare the gases at equal temperature, not at equal absorbed energy. Integrating the degenerate heat capacity from zero temperature gives a thermal energy per carrier of $\pi^2(kT)^2/(6E_F)$. At 300 K and $10^{13}$ cm$^{-2}$ this is 4.6 meV, against $kT=25.9$ meV in the dilute gas. Equal thermal energy per carrier would therefore mean different temperatures and different values of $n(T)$.

**Q:** Can I carry the conclusion over to graphene?

**A:** Not the $1/E_F$ law, because it rests on the constant density of states. Let the density of states be proportional to $E^s$, keeping the coupling constant and considering one band. The Fermi identity still holds, but each pair of levels now carries a weight $E^s(E+\hbar\omega)^s$:

$$p\propto[n(T)-N]\,\frac{\int_0^\infty E^s(E+\hbar\omega)^s(f-f')\,dE}{\int_0^\infty E^sf\,dE}.$$

For $\mu\gg\hbar\omega,kT$, the difference $f-f'$ selects energies near $\mu$ and integrates to $\hbar\omega$. The numerator tends to $\mu^{2s}\hbar\omega$ and the denominator to $\mu^{s+1}/(s+1)$, so $p\propto\mu^{s-1}$. Between $\mu=40kT$ and $160kT$ the kinetic equation gives exponents of $-1.000$, $-0.499$ and $0.000$ for $s=0$, $1/2$ and $1$. The middle case is a three-dimensional parabolic band.

For $s=1$, the linear density of states of graphene, the degenerate ratio of integrals is $2\hbar\omega$. In the dilute limit $f'=e^{-x}f$, and with $y=E/kT$ the ratio is

$$kT(1-e^{-x})\int_0^\infty y(y+x)e^{-y}\,dy=kT(1-e^{-x})(2+x).$$

The degenerate loss per carrier divided by the dilute loss is therefore

$$\frac{2x}{(2+x)(1-e^{-x})} .$$

This exceeds one for every $x>0$, since the condition can be rearranged into $\tanh(x/2)<x/2$. At 300 K it is 1.108. Blocking is still present, but the growing density of states at the Fermi level compensates for it. This is an intraband model. Real graphene also has optical phonon energies several times the 40 meV used here, interband transitions and angle-dependent coupling, so 1.108 is not a prediction for a graphene sample.

**Q:** How close is the constant-density model to a real quantum well?

**A:** In a GaAs well the optical phonon energy is about 36 meV and the electron mass about 0.07 electron masses, so the model's phonon energy is close, while its mass of 0.1 is too large and makes $E_F$ too small at a given density. The chosen $\tau=1$ ps is long: emission times there are roughly 0.1 to 0.2 ps, depending on the well width. Changing $\tau$ alone to 0.2 ps would multiply all the quoted losses and temperature rates by about 5 and leave $R$ unchanged. A density of $10^{13}$ cm$^{-2}$ is high for such a well, and with a mass of 0.07 the one-band model would put $E_F$ near 340 meV, where higher subbands, nonparabolicity and the higher conduction-band valleys would matter.

Two assumptions about the occupations can also fail. In a dilute gas, electron-electron collisions may be too slow to replace the electrons that emit. Fewer electrons then remain above $\hbar\omega$ than the Fermi function gives, and the loss is smaller than the formula says. The phonon occupation may not stay fixed either. Emitted phonons accumulate if they decay slowly, and the loss is proportional to $n(T)-N$. If $N$ reaches 90% of $n(T)$, the loss falls to a tenth of its value for cold phonons, a larger change than the factor of 4.7 caused by degeneracy at 300 K. Polar coupling also weakens with momentum transfer, and the typical transfer grows with the Fermi momentum. With an unscreened polar coupling and the other model parameters unchanged, $R$ at $10^{13}$ cm$^{-2}$ and 300 K drops from 0.21 to about 0.14. The Fermi energy then no longer cancels from the temperature rate: the crossover at that density moves from 147 K to about 85 K, so at 100 K the dense gas shows the slower temperature decay, not the faster one. Screening changes the coupling further with density, and I have not calculated its effect. A measured decrease of the loss with density is therefore not by itself evidence of Pauli blocking. One would also need the electron distribution, the phonon occupation and the density dependence of the coupling. The numerical output lists the intermediate densities for both temperatures.

## Table of computed values

```
phonon energy 40.0 meV; emission time 1.0 ps
mass 0.1 electron masses; phonons at 50 K
phonon occupation N = 9.294e-05
density of states = 4.1773e+10 per meV per cm^2
T = 300 K: kT = 25.852 meV, x = 1.5473, n(T) = 0.27037
 density   E_F(meV)  mu(meV)   S above   Q empty  window(meV)
 1e+10     0.239   -120.92   0.21361   0.99538   0.05090
 1e+12    23.939     10.90   0.30344   0.62065   4.50840
 3e+12    71.816     70.16   0.51752   0.25206   9.36835
 1e+13   239.388    239.39   0.83295   0.05423  10.81238
 density   unblocked  loss (meV/ps)   R     c/k   -dT/dt(K/ps)
 1e+10    8.5413    8.50181    0.9990   1.0000    98.660
 1e+12   12.1350    7.53061    0.8849   0.9768    89.467
 3e+12   20.6990    5.21614    0.6129   0.8263    73.255
 1e+13   33.3172    1.80605    0.2122   0.3542    59.173
 saturated window n(T)*hw = 10.81484 meV
 strong-degeneracy R at highest density = 0.2123
 temperature-rate ratio, highest/lowest density = 0.5998
 limiting temperature-rate ratio = 0.5975
T = 100 K: kT = 8.617 meV, x = 4.6418, n(T) = 0.00973
 density   E_F(meV)  mu(meV)   S above   Q empty  window(meV)
 1e+10     0.239    -30.76   0.00977   0.98618   0.00231
 1e+12    23.939     23.39   0.04888   0.18941   0.22163
 3e+12    71.816     71.81   0.44595   0.01209   0.38732
 1e+13   239.388    239.39   0.83291   0.00195   0.38936
 density   unblocked  loss (meV/ps)   R     c/k   -dT/dt(K/ps)
 1e+10    0.3873    0.38188    0.9999   1.0000     4.432
 1e+12    1.9516    0.36680    0.9604   0.8263     5.151
 3e+12   17.8359    0.21367    0.5594   0.3922     6.322
 1e+13   33.3157    0.06444    0.1687   0.1184     6.314
 saturated window n(T)*hw = 0.38936 meV
 strong-degeneracy R at highest density = 0.1687
 temperature-rate ratio, highest/lowest density = 1.4248
 limiting temperature-rate ratio = 1.4247
largest relative deviation, kinetics/formula = 2.3e-07
3e12 cm^-2, 300 K: mean vacancy below hw = 0.1308, all = 0.3376
 logarithmic slope of loss with mu/kT = -0.2068
300 K, E_F/kT = 0.02: 1-R = 0.002136, first order 0.002128
temperature-rate crossover: x = 3.1487, T = 147.4 K
 rate ratio 3% below = 1.0267, 3% above = 0.9751
density of states E^0.0: loss exponent in mu = -1.0000
density of states E^0.5: loss exponent in mu = -0.4994
density of states E^1.0: loss exponent in mu = +0.0002
linear case, 300 K: degenerate/dilute loss = 1.1082, limit 1.1082
```
